# Surface roughness and vacuum evaporation at unit evaporation coefficient: test program

```python
# RESULT UNDER TEST
# An extended rough isothermal surface with evaporation coefficient alpha = 1
# evaporates into vacuum, per projected area, exactly the flat-surface flux
#     J0 = p / sqrt(2 pi m k T),
# whatever its roughness ratio r = true area / projected area.
# For alpha < 1 (diffuse re-emission of atoms that do not stick) the effective
# coefficient alpha_eff obeys alpha <= alpha_eff <= alpha r / (1 + alpha (r-1)).
# V-groove: half-angle theta, face length 1, r = 1/sin(theta); x is the distance
# from the groove bottom along a face; escape(x) is the probability that an atom
# emitted at x leaves the groove without touching the opposite face.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(20)
k_B = const.k


def escape(x, theta):
    c = np.cos(2 * theta)
    return 0.5 * (1 - (c - x) / np.sqrt(x * x + 1 - 2 * x * c))


def effective_coefficient(alpha, theta, n=180):
    """Solve the integral equation for the outgoing flux in a V-groove."""
    t, w = np.polynomial.legendre.leggauss(n)
    t, w = (t + 1) / 2, w / 2
    x, wx = t**3, w * 3 * t**2          # nodes crowded towards the bottom
    X, Y = x[:, None], x[None, :]
    dist2 = X**2 + Y**2 - 2 * X * Y * np.cos(2 * theta)
    kernel = np.sin(2 * theta)**2 * X * Y / (2 * dist2**1.5)
    matrix = np.eye(n) - (1 - alpha) * kernel * wx[None, :]
    outgoing = np.linalg.solve(matrix, alpha * np.ones(n))
    return np.sum(wx * escape(x, theta) * outgoing) / np.sin(theta)


def count_escaped(x, alpha, theta):
    """Random flights: atoms leave a face at x; return how many get out."""
    c, s = np.cos(2 * theta), np.sin(2 * theta)
    escaped = 0
    while x.size:
        u = rng.random(x.size)
        normal = np.sqrt(u)
        along = np.sqrt(1 - u) * np.cos(2 * np.pi * rng.random(x.size))
        den = normal * c - along * s
        y = np.full(x.size, np.inf)
        ok = den > 0
        y[ok] = x[ok] * normal[ok] / den[ok]
        hit = y < 1
        escaped += np.count_nonzero(~hit)
        x = y[hit]
        x = x[rng.random(x.size) >= alpha]
    return escaped


def captured_fraction(alpha, theta, n):
    """Vapour atoms enter through the groove mouth; return fraction that stick."""
    height, tan = np.cos(theta), np.tan(theta)
    x0 = (2 * rng.random(n) - 1) * np.sin(theta)
    u = rng.random(n)
    down = np.sqrt(u)
    side = np.sqrt(1 - u) * np.cos(2 * np.pi * rng.random(n))
    paths = []
    for sign in (1, -1):
        den = down * tan + sign * side
        path = np.full(n, np.inf)
        ok = den > 0
        path[ok] = (height * tan - sign * x0[ok]) / den[ok]
        paths.append(path)
    z = height - np.minimum(paths[0], paths[1]) * down
    x = np.clip(z / np.cos(theta), 0, 1)
    x = x[rng.random(n) >= alpha]
    return 1 - count_escaped(x, alpha, theta) / n


def egg_crate(amplitude, n, step=0.01):
    """Trace atoms from z = A cos(2 pi x) cos(2 pi y), sticking on first contact."""
    q = 2 * np.pi
    xy = rng.random((n, 2))
    cx, cy = np.cos(q * xy[:, 0]), np.cos(q * xy[:, 1])
    sx, sy = np.sin(q * xy[:, 0]), np.sin(q * xy[:, 1])
    normal = np.column_stack((amplitude * q * sx * cy,
                              amplitude * q * cx * sy, np.ones(n)))
    area = np.linalg.norm(normal, axis=1)
    normal /= area[:, None]
    ball = rng.normal(size=(n, 3))
    ball /= np.linalg.norm(ball, axis=1)[:, None]
    direction = normal + ball           # cosine law about the local normal
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    pos = np.column_stack((xy, amplitude * cx * cy))
    alive = np.arange(n)
    free = np.zeros(n, dtype=bool)
    d = direction.copy()
    while alive.size:
        pos = pos + step * d
        out = pos[:, 2] > amplitude
        free[alive[out]] = True
        surface = amplitude * np.cos(q * pos[:, 0]) * np.cos(q * pos[:, 1])
        keep = (~out) & (pos[:, 2] > surface)
        pos, d, alive = pos[keep], d[keep], alive[keep]
    weight = area * free
    cosine = direction[:, 2]
    mean_cos = np.sum(weight * cosine) / np.sum(weight)
    near_axis = np.sum(weight * (1 - cosine**2 < 0.25)) / np.sum(weight)
    return area.mean(), weight.mean(), mean_cos, near_axis


# ---- Inputs of the example: bcc sodium, rough typical values -----------------
T = 350.0                               # K
p_torr = 1.5e-8                         # Torr
p = p_torr * const.torr                 # Pa
mass_u = 22.99
m = mass_u * const.atomic_mass
lattice = 0.429e-9                      # m, cubic cell with two atoms
volume = lattice**3 / 2
pitch = 20e-6                           # m
theta = np.radians(30)
r = 1 / np.sin(theta)
depth = pitch / (2 * np.tan(theta))

# ---- Flux from the velocity distribution -------------------------------------
J0 = p / np.sqrt(2 * np.pi * m * k_B * T)
v_th = np.sqrt(2 * k_B * T / m)
# outgoing hemisphere in spherical velocity coordinates, speed in units of v_th
speed_part = quad(lambda v: v**3 * np.exp(-v * v), 0, 12)[0]
angle_part = 2 * np.pi * quad(lambda a: np.cos(a) * np.sin(a), 0, np.pi / 2)[0]
J_quad = p / (k_B * T) * v_th * np.pi**-1.5 * speed_part * angle_part
assert abs(J_quad / J0 - 1) < 1e-8

# ---- General relief: total and angular law -----------------------------------
egg_r, egg_net, egg_cos, egg_axis = egg_crate(0.3, 200000)
assert egg_r > 1.4
assert abs(egg_net - 1) < 0.01          # about five standard errors
assert abs(egg_cos - 2 / 3) < 0.005
assert abs(egg_axis - 0.25) < 0.008

# ---- V-groove: local escape and its mean -------------------------------------
N = 300000
for angle in np.radians([15, 30, 60]):
    mean_escape = quad(escape, 0, 1, args=(angle,))[0]
    assert abs(mean_escape - np.sin(angle)) < 1e-8
    for x in (0.05, 0.4, 0.9):
        sampled = count_escaped(np.full(N, x), 1.0, angle) / N
        assert abs(sampled - escape(x, angle)) < 0.005
assert abs(escape(0.0, theta) - np.sin(theta)**2) < 1e-12
assert abs(escape(1.0, theta) - (1 + np.sin(theta)) / 2) < 1e-12
net_mc = r * count_escaped(rng.random(N), 1.0, theta) / N
assert abs(net_mc - 1) < 0.01

# ---- Coefficients below one: equation, flights, reciprocity, bounds ----------
alphas = (0.95, 0.5, 0.05)
table = []
for alpha in alphas:
    solved = effective_coefficient(alpha, theta)
    emitted = alpha * r * count_escaped(rng.random(N), alpha, theta) / N
    captured = captured_fraction(alpha, theta, N)
    assert abs(solved - emitted) < 0.01 * solved + 0.001
    assert abs(solved - captured) < 0.005
    table.append((alpha, solved, emitted, captured,
                  alpha * r / (1 + alpha * (r - 1))))
for angle in np.radians([15, 30, 60]):
    ratio = 1 / np.sin(angle)
    for alpha in alphas:
        value = effective_coefficient(alpha, angle)
        bound = alpha * ratio / (1 + alpha * (ratio - 1))
        assert alpha < value < bound + 1e-6
small = 1e-4
small_gain = effective_coefficient(small, theta) / small
assert abs(small_gain / r - 1) < 2e-3

# ---- Sizes of neglected effects (rough inputs) -------------------------------
cross_section = 1e-17                   # m^2, atom-atom, slight deflections included
free_path = k_B * T / (np.sqrt(2) * cross_section * p)
surface_energy, tip_radius = 0.2, 1e-6  # J/m^2, m
kelvin = np.expm1(surface_energy * volume / (tip_radius * k_B * T))
heat_of_sublimation = 1.1 * const.e     # J per atom
conductivity = 130.0                    # W/(m K)
heat_flux = const.sigma * T**4 + heat_of_sublimation * J0  # black-body bound
delta_T = r * heat_flux * depth / conductivity
thermal = heat_of_sublimation * delta_T / (k_B * T**2)
sample = 1e-2                           # m
side_area = 4 * depth / sample
residual_torr, residual_u = 1e-10, 18.0
residual_T = 300.0
J_res = residual_torr * const.torr / np.sqrt(
    2 * np.pi * residual_u * const.atomic_mass * k_B * residual_T)
assert max(depth / free_path, kelvin, thermal, side_area, J_res / J0) < 0.02

# ---- Output ------------------------------------------------------------------
cm2 = 1e-4
print(f"Temperature: {T:.0f} K")
print(f"Vapour pressure (rough): {p_torr:.1e} Torr")
print(f"Atomic mass: {mass_u:.2f} u")
print(f"Cubic lattice constant (rough): {lattice*1e9:.3f} nm")
print(f"Groove pitch: {pitch*1e6:.0f} um")
print(f"Groove half-angle: {np.degrees(theta):.0f} deg")
print(f"Groove depth: {depth*1e6:.1f} um")
print(f"Roughness ratio r: {r:.3f}")
print(f"Flat flux J0: {J0*cm2:.3e} atoms/(cm2 s)")
print(f"J0 by velocity quadrature: {J_quad*cm2:.3e} atoms/(cm2 s)")
print(f"Gross emission r*J0: {r*J0*cm2:.3e} atoms/(cm2 s)")
print(f"Recaptured (r-1)*J0: {(r-1)*J0*cm2:.3e} atoms/(cm2 s)")
print(f"Net/J0, V-groove random flights: {net_mc:.4f}")
print(f"Mean recession, projected: {J0*volume*3600*1e9:.2f} nm/h")
print(f"Escape probability, bottom: {escape(0.0, theta):.3f}")
print(f"Escape probability, rim: {escape(1.0, theta):.3f}")
print(f"Escape probability, mean: {quad(escape, 0, 1, args=(theta,))[0]:.3f}")
print(f"Egg-crate roughness ratio: {egg_r:.3f}")
print(f"Egg-crate net/J0: {egg_net:.4f}")
print(f"Egg-crate mean cosine (cosine law 2/3): {egg_cos:.4f}")
print(f"Egg-crate share within 30 deg (law 1/4): {egg_axis:.4f}")
for alpha, solved, emitted, captured, bound in table:
    print(f"alpha {alpha:.2f}: alpha_eff, integral equation: {solved:.4f}")
    print(f"alpha {alpha:.2f}: alpha_eff, emission flights: {emitted:.4f}")
    print(f"alpha {alpha:.2f}: capture of arriving vapour: {captured:.4f}")
    print(f"alpha {alpha:.2f}: upper bound: {bound:.4f}")
    print(f"alpha {alpha:.2f}: grooved/flat yield: {solved/alpha:.4f}")
print(f"Grooved/flat yield at alpha {small:.0e}: {small_gain:.4f}")
print(f"Collision cross-section (rough): {cross_section*1e4:.0e} cm2")
print(f"Mean free path: {free_path:.0f} m")
print(f"Groove depth/mean free path: {depth/free_path:.1e}")
print(f"Surface energy (rough): {surface_energy:.1f} J/m2")
print(f"Tip radius: {tip_radius*1e6:.0f} um")
print(f"Pressure rise at tip by curvature: {kelvin*100:.2f} %")
print(f"Sublimation energy (rough): {heat_of_sublimation/const.e:.1f} eV")
print(f"Thermal conductivity (rough): {conductivity:.0f} W/(m K)")
print(f"Temperature difference, upper estimate: {delta_T:.1e} K")
print(f"Resulting pressure difference: {thermal*100:.1e} %")
print(f"Side area of relief, {sample*100:.0f} cm sample: {side_area*100:.2f} %")
print(f"Residual water pressure: {residual_torr:.0e} Torr")
print(f"Residual gas temperature: {residual_T:.0f} K")
print(f"Residual arrival/J0: {J_res/J0*100:.2f} %")
print("success")
```

Printed output:

```
Temperature: 350 K
Vapour pressure (rough): 1.5e-08 Torr
Atomic mass: 22.99 u
Cubic lattice constant (rough): 0.429 nm
Groove pitch: 20 um
Groove half-angle: 30 deg
Groove depth: 17.3 um
Roughness ratio r: 2.000
Flat flux J0: 5.874e+12 atoms/(cm2 s)
J0 by velocity quadrature: 5.874e+12 atoms/(cm2 s)
Gross emission r*J0: 1.175e+13 atoms/(cm2 s)
Recaptured (r-1)*J0: 5.874e+12 atoms/(cm2 s)
Net/J0, V-groove random flights: 1.0002
Mean recession, projected: 8.35 nm/h
Escape probability, bottom: 0.250
Escape probability, rim: 0.750
Escape probability, mean: 0.500
Egg-crate roughness ratio: 1.642
Egg-crate net/J0: 0.9983
Egg-crate mean cosine (cosine law 2/3): 0.6666
Egg-crate share within 30 deg (law 1/4): 0.2504
alpha 0.95: alpha_eff, integral equation: 0.9721
alpha 0.95: alpha_eff, emission flights: 0.9698
alpha 0.95: capture of arriving vapour: 0.9719
alpha 0.95: upper bound: 0.9744
alpha 0.95: grooved/flat yield: 1.0233
alpha 0.50: alpha_eff, integral equation: 0.6541
alpha 0.50: alpha_eff, emission flights: 0.6530
alpha 0.50: capture of arriving vapour: 0.6537
alpha 0.50: upper bound: 0.6667
alpha 0.50: grooved/flat yield: 1.3082
alpha 0.05: alpha_eff, integral equation: 0.0946
alpha 0.05: alpha_eff, emission flights: 0.0946
alpha 0.05: capture of arriving vapour: 0.0941
alpha 0.05: upper bound: 0.0952
alpha 0.05: grooved/flat yield: 1.8917
Grooved/flat yield at alpha 1e-04: 1.9998
Collision cross-section (rough): 1e-13 cm2
Mean free path: 171 m
Groove depth/mean free path: 1.0e-07
Surface energy (rough): 0.2 J/m2
Tip radius: 1 um
Pressure rise at tip by curvature: 0.16 %
Sublimation energy (rough): 1.1 eV
Thermal conductivity (rough): 130 W/(m K)
Temperature difference, upper estimate: 2.3e-04 K
Resulting pressure difference: 2.4e-03 %
Side area of relief, 1 cm sample: 0.69 %
Residual water pressure: 1e-10 Torr
Residual gas temperature: 300 K
Residual arrival/J0: 0.81 %
success
```
